Dear Anna,

Your press gives a force and your gauge gives a length. Turning them into third-order elasticity of germanium along [110] takes one conversion of stress that is easily skipped. I set out the common ground first, then an attempt that skips it, then the repair.

**Common ground**

Tension is positive, so compression has negative stress and strain. The undeformed crystal is stress-free, and strains are homogeneous and elastic. With $F$ the deformation gradient, $\eta=\tfrac12(F^TF-1)$ is the Lagrangian strain, and in Voigt notation on the cube axes $\eta_6=2\eta_{xy}$, and likewise for 4 and 5. The energy $W$ per undeformed volume defines the thermodynamic tension, $t_I=\partial W/\partial\eta_I$. Repeated indices are summed from 1 to 6, and I keep terms up to second order in the stress law:

$$t_I=C_{IJ}\eta_J+\tfrac12C_{IJK}\eta_J\eta_K .$$

Insert $\eta_I=S_{IJ}t_J+\tfrac12S_{IJK}t_Jt_K$. The first order makes $S_{IJ}$ the inverse of $C_{IJ}$. The second order must vanish, $C_{PI}S_{IJK}+C_{PQR}S_{QJ}S_{RK}=0$, so that

$$S_{IJK}=-S_{IP}S_{JQ}S_{KR}C_{PQR}.$$

A tension $t$ along [110] has components $t_I=t\,v_I$ with $v=\tfrac12(1,1,0,0,0,1)$. The strain along [110] is $\eta=v_I\eta_I$, hence

$$\eta=at+\tfrac12bt^2,\qquad a=\tfrac12(S_{11}+S_{12})+\tfrac14S_{44}.$$

The vector $w_I=S_{IJ}v_J$ has $w_1=w_2=\tfrac12(S_{11}+S_{12})$, $w_3=S_{12}$, $w_6=\tfrac12S_{44}$ and $w_4=w_5=0$. For the cubic class $m\bar3m$ the sum $b=-C_{PQR}w_Pw_Qw_R$ becomes

$$\begin{aligned}b=-\big[&C_{111}(2w_1^3+w_3^3)+6C_{112}(w_1^3+w_1^2w_3+w_1w_3^2)\\&+6C_{123}w_1^2w_3+3C_{144}w_3w_6^2+6C_{155}w_1w_6^2\big].\end{aligned}$$

Your gauge gives $e=\ell/\ell_0-1$, and your load cell gives the nominal stress $P$, force per undeformed area. I write the nonlinear Hooke law as

$$P=Ee(1+De),\qquad E=1/a,\qquad \beta=b/a^2 .$$

The task is to find $D$.

**Wrong attempt (the answer below is false)**

The bar has length ratio $\lambda=1+e$, so $\eta=\tfrac12(\lambda^2-1)=e+\tfrac12e^2$ and $e=\eta-\tfrac12\eta^2$ to second order. The tension is the applied force per area,

$$t=P .$$

Therefore $e=aP+\tfrac12(b-a^2)P^2$, and inverting the series gives

$$D_{\text{wrong}}=\tfrac12-\tfrac12\beta .$$

**The symptom**

The energy account does not close. For the load considered, $dW=t_I\,d\eta_I=t\,d\eta$. Inverting the strain series gives $t=E\eta-\tfrac12\beta E\eta^2$, so

$$W=\tfrac12E\eta^2-\tfrac16\beta E\eta^3=\tfrac12Ee^2+\left(\tfrac12-\tfrac16\beta\right)Ee^3$$

to third order in $e$. The work done by the press per undeformed volume is $\int P\,de$. With the wrong law it is

$$\tfrac12Ee^2+\left(\tfrac16-\tfrac16\beta\right)Ee^3 .$$

The stored energy minus this work is $\tfrac13Ee^3$. In compression $e<0$, so the press would supply more work than the elastic crystal stores. The mismatch contains no third-order constant, so no choice of $C_{IJK}$ can remove it.

**The faulty line**

It is $t=P$. The tension $t$ is conjugate to $\eta$, while the nominal stress is conjugate to $e$. Equal work requires $P\,de=t\,d\eta$, and $d\eta=\lambda\,de$, so

$$P=\lambda t .$$

The two stresses agree at first order, which is why $E$ comes out right and the slip shows up in $D$.

**The mended derivation**

To second order, $P=t(1+at)$, so $t=P-aP^2$. Put this into $e=at+\tfrac12(b-a^2)t^2$:

$$e=aP+\tfrac12(b-3a^2)P^2 .$$

Inverting,

$$\boxed{D=\tfrac32-\tfrac12\beta}$$

The work $\int P\,de$ now has the cubic term $\tfrac13DEe^3=(\tfrac12-\tfrac16\beta)Ee^3$, and the account closes. The slip lowers $D$ by 1, whatever the elastic constants.

If you divide by the current area instead, you have the true stress $\sigma=P/(\lambda_m\lambda_z)$, where $\lambda_m$ and $\lambda_z$ are the stretches along $[1\bar10]$ and $[001]$. To first order they are $1-\nu_me$ and $1-\nu_ze$, with

$$\nu_m=\frac{\tfrac14S_{44}-\tfrac12(S_{11}+S_{12})}{a},\qquad \nu_z=-\frac{S_{12}}{a}.$$

Then $\sigma=Ee(1+D_\sigma e)$ with $D_\sigma=D+\nu_m+\nu_z$.

**Size of the error for germanium**

The second-order constants are $C_{11}$ = 129 GPa, $C_{12}$ = 48 GPa and $C_{44}$ = 67 GPa (compiled values, Råsander 2015). For the third-order constants I use assumed round values: $C_{111}$ = −700 GPa, $C_{112}$ = −400 GPa, $C_{123}$ = −20 GPa, $C_{144}$ = −20 GPa and $C_{155}$ = −300 GPa. The results for $b$, $D$ and everything built on them therefore belong to this model of germanium. $C_{456}$ drops out because $w_4=w_5=0$.

The compliances follow from

$$S_{11}=\frac{C_{11}+C_{12}}{\Delta},\quad S_{12}=-\frac{C_{12}}{\Delta},\quad S_{44}=\frac1{C_{44}},\quad \Delta=(C_{11}-C_{12})(C_{11}+2C_{12}).$$

They give $E$ = 138 GPa, $\nu_m$ = 0.0264 and $\nu_z$ = 0.362. With the assumed constants, $\beta$ = 9.03. For a compressive nominal stress of 1 GPa and, in the last row, a contraction $-e$ = 0.01, the two laws give:

| Quantity | Wrong | Mended |
|---|---|---|
| $D$ | −4.02 | −3.02 |
| Contraction $-e$ at the stated stress, in percent | 0.706 | 0.711 |
| Secant modulus $P/e$ at the stated contraction, in GPa | 143 | 142 |

Since $D$ is negative, the model stiffens in compression, and the slip exaggerates the stiffening coefficient by 33.2 percent. At the stated stress it makes the contraction too small by $a^2P^2$, which is 0.00529 percent of the original length. At the stated contraction the energy mismatch $\tfrac13E|e|^3$ is 4.58 × 10⁴ J/m³.

For true stress, $D_\sigma$ = −2.63. Setting $t=\sigma$ would again give $D_{\text{wrong}}$, now too low by $1+\nu_m+\nu_z$ = 1.39.

The slip also matters when you work backwards from a fitted $D$. The mended law gives $b=(3-2D)a^2$, while the wrong one gives $(1-2D)a^2$. With the model's $D$ as the fitted value, the inferred combination of third-order constants is too small by $2/\beta$, or 22.1 percent. So before you fit, please note which area divided the force: use $D$ for the original area and $D_\sigma$ for the current one.

Yours,
Martin